# The strained light-hole edge and the failure of linear splitting

Suppose a silicon layer is compressed by 1% in its plane, and the light-hole edge is found by multiplying the strain by a deformation potential. Leave aside the hydrostatic shift, which moves all the valence edges together. With the parameters used below, this linear rule then puts the edge 37 meV below its strain-free position and 74 meV below the heavy-hole edge. Diagonalizing the same strain Hamiltonian together with spin-orbit coupling puts it 12 meV above the strain-free position and only 25 meV below the heavy holes. The linear rule gets the sign of the shift wrong and the splitting wrong by a factor of three. In tension it again places the light-hole edge too low; there this makes the splitting too small, and the barrier that a metal contact presents to holes too high.

Take a cubic semiconductor whose valence edge at zero wave vector is built from three p-like orbitals $X,Y,Z$, each with two spin states. Electron energy counts upward, so a valence edge that rises comes closer to the conduction band. In the orbital space let $L_i$ be the dimensionless angular momentum matrices, $(L_i)_{jk}=-i\epsilon_{ijk}$, with $L^2=2$. To first order in the strain tensor $\varepsilon$, the Bir-Pikus Hamiltonian is

$$H_\varepsilon=a\,\mathrm{Tr}\,\varepsilon-3b\sum_i\left(L_i^2-\tfrac13L^2\right)\varepsilon_{ii}-\sqrt3\,d\sum_{i<j}(L_iL_j+L_jL_i)\varepsilon_{ij}.$$

The energies $a$, $b$ and $d$ are deformation potentials. The layer lies in the (001) plane and is strained equally along both in-plane cube axes: $\varepsilon_{xx}=\varepsilon_{yy}=\varepsilon_\parallel$ and $\varepsilon_{zz}=\varepsilon_\perp$, with no shear. The term in $d$ then vanishes. The term in $a$ moves all six states together, and the zero of energy is placed at the spin-orbit-split upper edge after this hydrostatic shift.

From its definition, $L_x^2$ gives 0 on $X$ and 1 on $Y$ and $Z$; the other two squares follow by permutation. Hence $-3b(L_i^2-2/3)$ equals $2b$ on orbital $i$ and $-b$ on the other two. The shifts are

$$E_X=E_Y=b(2\varepsilon_\parallel-\varepsilon_\parallel-\varepsilon_\perp)=S,\qquad E_Z=b(2\varepsilon_\perp-2\varepsilon_\parallel)=-2S,$$

$$S=b(\varepsilon_\parallel-\varepsilon_\perp).$$

The layer is free to relax along $z$. Its elastic energy density is

$$u=\tfrac12C_{11}(2\varepsilon_\parallel^2+\varepsilon_\perp^2)+C_{12}(\varepsilon_\parallel^2+2\varepsilon_\parallel\varepsilon_\perp),$$

and setting $\partial u/\partial\varepsilon_\perp=C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel$ to zero gives

$$\varepsilon_\perp=-\frac{2C_{12}}{C_{11}}\varepsilon_\parallel,\qquad S=b\,\varepsilon_\parallel\left(1+\frac{2C_{12}}{C_{11}}\right).$$

For negative $b$, as in silicon, in-plane tension makes $S$ negative and compression makes it positive.

With Pauli matrices $\boldsymbol\sigma$, the spin-orbit term is

$$H_{\rm so}=\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1),\qquad \Delta>0.$$

Since $\boldsymbol\sigma$ is twice the spin, $\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34$. This is $1$ for $J=3/2$ and $-2$ for $J=1/2$, so the levels are $0$, fourfold, and $-\Delta$, twofold. The subtraction of 1 puts the zero where it was promised.

The highest state of the quartet is $|h\rangle=-(X+iY)\!\uparrow/\sqrt2$. Lowering it with $L_-+s_-$ gives $\sqrt3$ times the state with $m_J=1/2$, namely $\sqrt2\,Z\!\uparrow-(X+iY)\!\downarrow/\sqrt2$. The normalized light-hole state, and the $J=1/2$ state orthogonal to it with the same $m_J$, are therefore

$$|l\rangle=\frac{2Z\!\uparrow-(X+iY)\!\downarrow}{\sqrt6},\qquad |s\rangle=\frac{Z\!\uparrow+(X+iY)\!\downarrow}{\sqrt3}.$$

The strain shifts $X$ and $Y$ equally and leaves spin alone, so it conserves $m_J$. The heavy-hole state has no partner with $m_J=3/2$, and it contains only $X$ and $Y$. Its energy is $E_{HH}=S$. For the other two states, recall that $X+iY$ has squared norm 2:

$$\langle l|H_\varepsilon|l\rangle=\frac{4(-2S)+2S}{6}=-S,\qquad \langle s|H_\varepsilon|s\rangle=\frac{-2S+2S}{3}=0,$$

$$\langle l|H_\varepsilon|s\rangle=\frac{2(-2S)-2S}{\sqrt{18}}=-\sqrt2\,S.$$

The states with opposite $m_J$ give the same energies by time reversal. The problem has come down to

$$\begin{pmatrix}-S&-\sqrt2\,S\\-\sqrt2\,S&-\Delta\end{pmatrix},\qquad E^2+(S+\Delta)E+S\Delta-2S^2=0.$$

The discriminant is $(S+\Delta)^2-4S\Delta+8S^2=\Delta^2-2\Delta S+9S^2$. The upper root, which starts from the light-hole state at zero strain, is

$$E_{LH}=F(S)=\tfrac12\left(-S-\Delta+R\right),\qquad R=\sqrt{\Delta^2-2\Delta S+9S^2},$$

and the lower root, with $-R$, is the split-off edge. On the absolute scale $a\,\mathrm{Tr}\,\varepsilon$ is added to all three edges.

The linear rule comes from keeping the $J=3/2$ states alone. The matrix elements within the quartet are $+S$ and $-S$, which gives $E_{LH}=-S$ and a splitting $E_{LH}-E_{HH}=-2S$. What has been discarded is the element $-\sqrt2\,S$, by which strain mixes light-hole and split-off states. It is larger than the shift that was kept, and the gap $\Delta$ alone makes it harmless. Second-order perturbation theory gives it the effect $(\sqrt2S)^2/\Delta=2S^2/\Delta$, an upward push whatever the sign of the strain.

The expansion of $F$ confirms this. Put $s=S/\Delta$ and $v=-2s+9s^2$. Then

$$\frac{R}{\Delta}=1+\frac v2-\frac{v^2}{8}+\frac{v^3}{16}+\dots$$

Through third order, $v^2=4s^2-36s^3$ and $v^3=-8s^3$. The quadratic terms add to $\tfrac92-\tfrac12=4$ and the cubic ones to $\tfrac92-\tfrac12=4$, so that $R/\Delta=1-s+4s^2+4s^3+\dots$ and

$$F=-S+\frac{2S^2}{\Delta}+\frac{2S^3}{\Delta^2}+\dots$$

The first correction to the splitting, relative to the linear splitting, has magnitude $|S|/\Delta$. The condition for the linear rule is thus $|S|\ll\Delta$; a small strain is not enough if $\Delta$ is small too.

Adding more powers helps only up to a point. As a function of complex $S$, the root $R$ has branch points where $9s^2-2s+1=0$, that is, at $s=(1\pm i\sqrt8)/9$. Their modulus is $\sqrt{1+8}/9=1/3$. The series therefore converges for $|S|<\Delta/3$ and diverges for $|S|>\Delta/3$. Beyond that strain the partial sums no longer approach the edge, whereas the closed form and a diagonalization still give it.

For large enough positive $S$ the linear rule fails in direction as well as in size. The slope of the edge is

$$F'(S)=\frac12\left(-1+\frac{9S-\Delta}{R}\right),$$

and it vanishes when $9S-\Delta=R$. Squaring gives $72S^2=16S\Delta$. The solution $S=0$ is excluded because $9S-\Delta$ must be positive, which leaves $S=2\Delta/9$. There $R=\Delta$ and $F=-\Delta/9$, the lowest energy the light-hole edge reaches. It then rises, and it crosses zero where the product of the two roots, $S\Delta-2S^2$, vanishes: at $S=\Delta/2$.

At large positive $S$, $R\to3S-\Delta/3$, so $F\to S-2\Delta/3$. The heavy-light splitting $S-F=\tfrac12(3S+\Delta-R)$ grows steadily, since $(9S-\Delta)^2<9R^2$ keeps its slope positive, but it never exceeds $2\Delta/3$. In this limit strain has separated $Z$ from $X$ and $Y$. The states $X\pm iY$ that remain have $L_z=\pm1$ and are split by $(\Delta/3)L_z\sigma_z$ alone, whose two values differ by $2\Delta/3$. More strain cannot widen a gap that spin-orbit coupling sets.

At large negative $S$, $R\to3|S|+\Delta/3$ and $F\to2|S|-\Delta/3$. The top state is then nearly a pure $Z$ orbital, shifted by $-2S$. The splitting becomes $3|S|-\Delta/3$, which grows with slope 3 where the linear rule has slope 2.

The slope also measures the orbital character. If $w_Z$ is the weight of $Z$ in the light-hole state, the Hellmann-Feynman theorem gives $F'=(1-w_Z)-2w_Z=1-3w_Z$. At zero strain $F'=-1$ and $w_Z=2/3$, as the state $|l\rangle$ requires.

This character fixes the mass along the growth direction. Let $\gamma_1,\gamma_2$ be Luttinger parameters and $A=\hbar^2/2m_0$. A wave vector $k$ along $z$ shifts $X$ and $Y$ by $-A(\gamma_1-2\gamma_2)k^2$ and $Z$ by $-A(\gamma_1+4\gamma_2)k^2$. Apart from the common part $-A\gamma_1k^2$, the shifts are $2\gamma_2Ak^2$ for $X,Y$ and $-4\gamma_2Ak^2$ for $Z$, which is the pattern of strain. Hence

$$E_{LH}(k)=-\gamma_1Ak^2+F(S+2\gamma_2Ak^2),\qquad \frac{m_0}{m_z}=\gamma_1-2\gamma_2F'(S),$$

where the mass follows from expanding to order $k^2$ at nonzero $S$, or along the light-hole branch at $S=0$.

For silicon take rough typical values: $\Delta=44$ meV, $b=-2.1$ eV, $C_{11}=166$ GPa, $C_{12}=64$ GPa, $\gamma_1=4.29$ and $\gamma_2=0.34$. Then $2C_{12}/C_{11}=0.771$, and 1% tension gives

$$S=-2.1\ \mathrm{eV}\times0.01\times1.771=-37.2\ \mathrm{meV},\qquad |S|/\Delta=0.845.$$

With these numbers $R\approx132.9$ meV, and $F=\tfrac12(37.2-44+R)=63.0$ meV, against 37.2 meV from the linear rule. The second-order term adds 63 meV and brings the series to 100 meV; the third subtracts 53 meV and brings it to 47 meV. Further terms do not help, because the series diverges at this strain: its radius of convergence is reached at 0.39%.

The table gives energies in meV. Its decimals compare two formulas with the same inputs; they do not express the accuracy of those inputs.

| $\varepsilon_\parallel$ | $F$ | $-S$ | $F-S$ | $-2S$ |
|---:|---:|---:|---:|---:|
| −2% | 47.1 | −74.4 | −27.3 | −148.8 |
| −1% | 12.1 | −37.2 | −25.1 | −74.4 |
| −0.1% | −3.0 | −3.7 | −6.8 | −7.4 |
| 0.1% | 4.3 | 3.7 | 8.0 | 7.4 |
| 1% | 63.0 | 37.2 | 100.2 | 74.4 |
| 2% | 135.9 | 74.4 | 210.3 | 148.8 |

In tension the linear splitting is already 10% below the full one at 0.15% strain. In compression the light-hole edge turns upward at 0.26%. Doubling the compression from 1% to 2% widens the splitting by only 2 meV, because the ceiling $2\Delta/3$ is 29 meV. That ceiling is close to the thermal energy at 300 K, 26 meV, so in this model compression cannot lift the heavy holes many thermal energies clear of the light-hole branch.

The name "light hole" has by then become a label for a branch. Its $Z$ weight is 0.975 at 1% tension and 0.04 at 1% compression. The mass $m_z$ changes from $0.20\,m_0$ without strain to $0.18\,m_0$ in tension and $0.27\,m_0$ in compression.

For a metal contact to p-type silicon under 1% tension, let the metal Fermi level lie $\varphi_0=0.30$ eV above the hydrostatic valence edge, a round value held fixed while the two rules are compared. The barrier for holes is $\varphi=\varphi_0-E_{LH}$: 0.237 eV with the full edge and 0.263 eV with the linear one.

At acceptor density $N$ and permittivity $\epsilon$, uniform depletion charge gives a barrier $U(x)=\varphi(1-x/w)^2$ of width $w=\sqrt{2\epsilon\varphi/(q^2N)}$, with $\varphi$ in joules. For a hole that tunnels at the energy of the bulk valence edge, the WKB exponent is

$$\frac2\hbar\int_0^w\sqrt{2m_zU}\,dx=\frac{2\sqrt{2m_z\varphi}}{\hbar}\,\frac w2=\frac{\varphi}{E_{00}},\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m_z\epsilon}}.$$

With $N=10^{20}$ cm$^{-3}$, relative permittivity 11.7 and the tensile mass, $E_{00}=0.128$ eV and the exponent is about 1.8. If the contact resistivity varies as the inverse of the tunnelling probability, with mass and prefactor held fixed, the linear rule overstates it by

$$\exp\left(\frac{0.2628-0.2370}{0.1284}\right)\approx1.22.$$

In this simple estimate, an error of 26 meV in the edge becomes an error of about 20% in resistivity. The ratio is modest because $E_{00}$ is large at this doping; a smaller $N$ would raise it, as long as tunnelling at the band edge still carries the current.

A tension near 1% is roughly that of silicon grown on relaxed silicon-germanium with about a quarter germanium, and $10^{20}$ cm$^{-3}$ is in the range of heavily doped contacts. Such contacts break several assumptions of the estimate. The image potential $-q^2/(16\pi\epsilon x)$ lowers the barrier peak from 237 to 64 meV, so no absolute resistivity should be read from the exponent above. The holes are also degenerate: filling the six strained bands numerically at 300 K, with $\gamma_3=1.45$, puts the Fermi level 111 meV below the top edge. At small bias tunnelling then takes place near that level, and the band bending grows by the same amount. With the same Fermi depth for both rules, so that only the edge differs, numerical integration of the WKB exponent gives a ratio of 1.25 with the image potential, 1.18 with degeneracy, and 1.20 with both.

With both corrections, however, the two exponents are only about 0.4 and 0.6, too small for their exponentials to be trusted as tunnelling probabilities. Solving the one-dimensional wave equation through the same barriers, with a free-electron metal on the other side, gives a ratio of about 1.1. Leaving the split-off states out of the filling as well raises the Fermi depth of the linear rule to 168 meV, and the WKB ratio with both corrections falls to 1.07. For the simple barrier, too, the wave equation gives about 1.1 for a hole near the band edge. The figure of 20% therefore belongs to the WKB exponent with a fixed prefactor. In these one-dimensional wave-equation estimates the error in resistivity is roughly 5 to 15%, depending on the metal's Fermi energy, the hole's energy and the corrections included, while the error in the edge remains 26 meV.

These calculations leave out the motion of the holes in the plane of the contact, which changes how fast their states decay in the barrier. They also keep the depletion charge uniform. The depletion width is 1.75 nm before the correction for degeneracy, while the mean acceptor spacing $N^{-1/3}$ is 2.15 nm, so the uniform charge stands for a few discrete ions whose positions vary across the contact. The effect of these two simplifications on the ratio has not been estimated here.

The edge itself has limits of a different kind. The model leaves out bands beyond the valence triplet, any change of $\Delta$ with strain, and terms quadratic in strain in the Hamiltonian. At zero wave vector, the conduction states about 3.4 eV above the edge do not mix with it under this strain. Inversion about a bond centre leaves the strained crystal unchanged, and those states are odd under it while the valence states are even. The other omissions have not been estimated here. A 10% larger $|b|$ moves the tensile edge by 7 meV, which is less than the 26 meV lost by leaving out the split-off states.
